\section*{Polarizability Contribution to the Field-Lowered Barrier of Bond Breaking}

\section*{Problem}

In field models of dielectric breakdown, a bond breaks by thermal passage over a barrier which the electric field lowers. The leading effect is linear in the field. A second effect arises because the electron cloud of a stretched bond may be easier to polarize than that of the bond at rest.

Suppose that the polarizability volume of a bond is larger by $\Delta a=1$~\AA$^3$ at the saddle than at the minimum, and that the local field is $F=10$~MV/cm.

\begin{enumerate}
\item[(a)] By how much does this increase change the barrier?
\item[(b)] What do the neighbouring dipoles do to the estimate, and how is $F$ related to the macroscopic field $E$ in the film?
\item[(c)] For a fluoride ion hopping into a neighbouring vacancy in CaF$_2$, how does the effect compare with the other changes of the barrier?
\item[(d)] At what field would it matter for the rate?
\end{enumerate}

For (c) take these rough values: hop length $d=2.73$~\AA, zero-field barrier $B=0.50$~eV, static relative permittivity $k=6.8$, squared refractive index $n^2=2.04$, ionic charge $q=e$ and temperature $378$~K. The value of $\Delta a$ is an assumed round number, not a computed property of CaF$_2$.

\section*{Solution}

\subsection*{(a) The induced-dipole energy}

Hold the nuclei fixed and let $p$ be the dipole induced along the field. In linear response $p=\alpha F$. Creating the dipole costs an internal energy $W(p)$, while its interaction with the field is $-pF$. The total is
\begin{equation}
U(p)=W(p)-pF .
\end{equation}
The dipole settles where $dU/dp=0$, so $dW/dp=F=p/\alpha$. With $W(0)=0$, integration gives $W=p^2/(2\alpha)$. Inserting $p=\alpha F$,
\begin{equation}
U=\frac{(\alpha F)^2}{2\alpha}-\alpha F^2=-\frac12\alpha F^2 .
\end{equation}
Half of the interaction energy is spent on deforming the electron cloud. For an anisotropic bond, $\alpha$ is the diagonal component of the polarizability along the field.

The polarizability volume $a$ is defined by $\alpha=4\pi\varepsilon_0a$. The barrier is the saddle energy minus the minimum energy. If both geometries feel the same $F$, its change is
\begin{equation}
\Delta B_{\rm pol}=-\frac12\alpha_sF^2+\frac12\alpha_mF^2
=-\frac12\,(4\pi\varepsilon_0\Delta a)\,F^2 ,
\label{eq:main}
\end{equation}
where $s$ and $m$ denote saddle and minimum. An increase of the polarizability along the field lowers the barrier, and reversing the field leaves this term unchanged.

Now $1$~\AA$^3=10^{-30}$~m$^3$ and $10$~MV/cm $=10^9$~V/m. Hence $4\pi\varepsilon_0\Delta a=1.1127\times10^{-40}$~C\,m$^2$/V, and
\begin{align}
|\Delta B_{\rm pol}|&=\frac12(1.1127\times10^{-40})(10^9)^2~{\rm J}\nonumber\\
&=5.563\times10^{-23}~{\rm J}=0.347~{\rm meV}.
\end{align}

The hydrogen molecule tests the sign, the factor one half and the units. Full configuration interaction in the aug-cc-pVDZ basis, with the field along the bond, gives polarizability volumes of 0.967~\AA$^3$ at a bond length of 0.74~\AA\ and 1.973~\AA$^3$ at 1.20~\AA. These follow from induced dipoles at half the stated field. The energies, computed separately at 10~MV/cm, shift by $-0.3359$ and $-0.6851$~meV. The energy needed to stretch the bond therefore changes by $-0.3492$~meV, and equation~\eqref{eq:main} with the rise of 1.006~\AA$^3$ gives the same value. The stretched molecule is not at a saddle and the basis is finite, but the relation between polarizability and energy difference needs neither a saddle nor a complete basis. The values themselves are not converged in the basis: in aug-cc-pVQZ the two volumes are 0.946 and 1.957~\AA$^3$, about 2\% and 1\% lower, and the rise is 1.011~\AA$^3$.

\subsection*{(b) Neighbouring dipoles and the local field}

\paragraph{Response of the neighbours.}
When one site becomes more polarizable, its dipole grows and the surrounding dipoles readjust. Consider point dipoles collected in a vector $p$, in an external field $E_0$ whose sources are held fixed. Their energy is
\begin{equation}
G(p)=\frac12\,p\cdot A\,p-E_0\cdot p,\qquad A=\alpha^{-1}-T ,
\end{equation}
where $\alpha^{-1}$ is diagonal and the symmetric matrix $T$ gives the field of each dipole at the other sites. We assume that $A$ is positive definite, so that the minimum exists. There $Ap=E_0$, and therefore
\begin{equation}
G=\frac12E_0\cdot p-E_0\cdot p=-\frac12E_0\cdot p .
\end{equation}
The same condition reads $\alpha^{-1}p=E_0+Tp$. The right side is the local field, so each site obeys $p_i=\alpha_iF_i$.

Let the polarizability of one site change from $\alpha_m$ to $\alpha_s$, and mark the new quantities by a prime. Then $A'=A+D$, where $D$ acts on this site alone and equals $1/\alpha_s-1/\alpha_m$ there. Since $A$ is symmetric,
\begin{align}
E_0\cdot p'&=(Ap)\cdot p'=p'\cdot Ap,\\
E_0\cdot p&=(A'p')\cdot p=p'\cdot Ap+p'\cdot Dp .
\end{align}
Subtraction gives $E_0\cdot(p'-p)=-p'\cdot Dp$. With $p=\alpha_mF$ and $p'=\alpha_sF'$ at the changed site,
\begin{align}
G'-G&=\frac12\,p'\cdot Dp
=\frac12\left(\frac1{\alpha_s}-\frac1{\alpha_m}\right)\alpha_s\alpha_m\,F'\cdot F\nonumber\\
&=-\frac12(\alpha_s-\alpha_m)\,F\cdot F' .
\label{eq:neigh}
\end{align}
Within this model the result holds for a finite change. Equation~\eqref{eq:main} is its first order in $\Delta\alpha$, with $F'$ replaced by the field $F$ before the change.

\paragraph{Macroscopic field.}
For a site with cubic or tetrahedral surroundings in a uniformly polarized lattice, draw a sphere around the site. The dipoles inside it, taken along $z$, contribute a field proportional to $\sum(3z^2-r^2)/r^5$. On each shell this symmetry gives $\sum x^2=\sum y^2=\sum z^2=\frac13\sum r^2$, so the sum vanishes. The medium outside acts through the charge density $-P\cos\theta$ on the wall of the sphere, whose field at the centre is
\begin{equation}
\frac{P}{4\pi\varepsilon_0}\int\cos^2\theta\,d\Omega
=\frac{P}{4\pi\varepsilon_0}\,\frac{4\pi}{3}=\frac{P}{3\varepsilon_0}.
\end{equation}
With $P=\varepsilon_0(k-1)E$,
\begin{equation}
F=E+\frac{P}{3\varepsilon_0}=\left(1+\frac{k-1}{3}\right)E=\frac{k+2}{3}\,E .
\label{eq:lorentz}
\end{equation}

A slab polarized along its normal provides a test. Its surface charges add the field $-P/\varepsilon_0$, so its dipoles together produce $-\frac23P/\varepsilon_0$ at a site. In units of $p/(4\pi\varepsilon_0b^3)$, with $b$ the lattice spacing, this is $-8\pi/3=-8.3776$. For a simple cubic slab of nine layers, summing the dipoles of each layer out to 150 spacings and integrating over the rest of the layer also gives $-8.3776$. (In the program's printed unit for this sum, $a$ stands for the spacing $b$.)

For $k=6.8$ the ratio $F/E$ is $8.8/3=2.933$, so a local field of 10~MV/cm belongs to $E=3.41$~MV/cm. Real ions are not point dipoles, and a vacancy destroys the cubic surroundings. This conversion is therefore rough, whereas the answer to (a) does not depend on it, because $F$ was given.

\paragraph{Size of the correction.}
The fluoride ions in CaF$_2$ form a simple cubic lattice of spacing $d$. Assign the whole electronic response to them. Then $P=\alpha F/d^3$ and also $P=\varepsilon_0(n^2-1)E$, while equation~\eqref{eq:lorentz} with $n^2$ for $k$ gives $F=(n^2+2)E/3$. Eliminating $P$ and $E$,
\begin{equation}
a=\frac{\alpha}{4\pi\varepsilon_0}
=\frac{3d^3}{4\pi}\,\frac{n^2-1}{n^2+2}=1.25~\text{\AA}^3 .
\end{equation}
The assumed increase of 1~\AA$^3$ is thus 80\% of the polarizability volume per fluoride, a large change. In a cube of $7\times7\times7$ such dipoles, raising the central one by 1~\AA$^3$ multiplies the simple estimate by 1.051. The lowering becomes $0.347\times1.051=0.365$~meV. This counts only the electronic response of the neighbours. In a static field the host ions move as well; assigning the static permittivity $k=6.8$ to the same point dipoles gives $a=3.20$~\AA$^3$, a factor of about 1.26 and a lowering of about 0.44~meV.

\subsection*{(c) The other changes of the barrier}

\paragraph{Linear work.}
When the ion hops by $d$ between equivalent sites of a periodic host, the charge $q$ has crossed the macroscopic potential drop $Ed$, and the host dipoles have returned to an equivalent arrangement. The field has done the work $qEd$. If the path is symmetric about its midpoint, half of this is done on the way to the saddle:
\begin{equation}
W_1=\frac{qEd}{2}=\frac{(0.0341~\text{eV/\AA})(2.73~\text{\AA})}{2}=46.5~{\rm meV}.
\end{equation}
This is 134 times the polarizability term. A model that lets the local field act on the full charge, $E=F$, would give 136.5~meV.

Static crystal fields belong here too. If a site has a built-in field $F_c$, the energy $-\frac12\alpha(F_c+F)^2$ contains the cross term $-\alpha F_cF$ for parallel fields. It is linear in $F$ and amounts to a permanent dipole. For the symmetric hop it is already contained in $W_1$ and must not be added again. In linear response it leaves the coefficient of $F^2$ unchanged; a strong built-in field can also alter $\alpha$ itself.

\paragraph{Shift of the stationary points.}
The field also moves the minimum and the saddle. Near either point let $y$ be the displacement and $\kappa$ the curvature of the potential, with $\kappa=K_m>0$ at the minimum and $\kappa=-|K_s|$ at the saddle. Assume that the force $qE$ is uniform along the path. The $y$-dependent energy is
\begin{equation}
u(y)=\frac12\kappa y^2-qEy .
\end{equation}
Setting $u'=0$ gives $y=qE/\kappa$, and
\begin{equation}
u=\frac{(qE)^2}{2\kappa}-\frac{(qE)^2}{\kappa}=-\frac{(qE)^2}{2\kappa}.
\end{equation}
The minimum sinks by $(qE)^2/(2K_m)$. At the saddle $\kappa$ is negative, so the energy rises by $(qE)^2/(2|K_s|)$. Both shifts increase the barrier. With this single nuclear coordinate, equal local fields and no separate relaxation of the host ions, to second order in the field
\begin{equation}
\Delta B=-W_1-\frac12\Delta\alpha F^2
+\frac{(qE)^2}{2}\left(\frac1{K_m}+\frac1{|K_s|}\right).
\label{eq:total}
\end{equation}

For a definite size take the periodic potential
\begin{equation}
V(x)=\frac B2\left(1-\cos\frac{2\pi x}{d}\right),\qquad
V''(x)=\frac{2\pi^2B}{d^2}\cos\frac{2\pi x}{d}.
\end{equation}
At $x=0$ and $x=d/2$ the curvatures are $K$ and $-K$, with $K=2\pi^2B/d^2=1.324$~eV/\AA$^2$. Each point moves by $\delta=qE/K=0.0257$~\AA, the minimum forward and the saddle backward. The last term of equation~\eqref{eq:total} becomes
\begin{equation}
\frac{(qE)^2}{K}=\frac{(0.0341)^2}{1.324}~{\rm eV}=0.878~{\rm meV}.
\end{equation}
Locating the stationary points of the tilted potential numerically gives 0.878~meV as well.

In this example the relaxation term exceeds the polarizability term and has the opposite sign. The net change quadratic in the field is a rise of 0.530~meV, and the total change, found numerically, is $-46.00$~meV. The statement that a larger polarizability at the saddle lowers the barrier is therefore a statement about one contribution, with clamped nuclei. If a quoted $\Delta a$ already contained the response of the nuclei along the path, adding the relaxation term would count that response twice.

\paragraph{Path dependence of the polarizability.}
Let $g=0.347$~meV be the full gain of equation~\eqref{eq:main}. If the polarizability rises linearly along the path, its energy is $-2gx/d$. Evaluated at the shifted points $x=\delta$ and $x=d/2-\delta$, it lowers the barrier by
\begin{equation}
\frac{2g}{d}\left(\frac d2-2\delta\right)=g\left(1-\frac{4\delta}{d}\right)=0.334~{\rm meV}.
\end{equation}
If it rises as $\sin^2(\pi x/d)=\frac12[1-\cos(2\pi x/d)]$, its energy has the shape of $V$ and replaces $B$ by $B-g$. The slope at the unshifted stationary points is then zero, and the numerical lowering is 0.3466~meV. The small deficit arises because $K$ is proportional to $B-g$: the relaxation term grows by about $0.878\,g/B=0.0006$~meV.

\paragraph{Unequal local fields.}
If the field at the saddle is 10\% larger than at the minimum, the saddle energy falls further by
\begin{equation}
\frac12\alpha_s\left(1.1^2-1\right)F^2=0.347\times2.25\times0.21~{\rm meV}=0.164~{\rm meV}.
\end{equation}
Here $2.25$ is the saddle polarizability volume in \AA$^3$, the fluoride value plus the assumed increase. This correction is nearly half the original estimate, because the whole polarizability of the saddle enters and not just its increase. The 10\% is an assumed value, not a computed one; for this value it is the largest of the corrections to the polarizability term considered here.

\subsection*{(d) Effect on the rate}

With a rate proportional to $e^{-B/k_BT}$ and an unchanged prefactor, the polarizability term multiplies the rate by
\begin{equation}
\exp\left(\frac{0.347}{32.57}\right)=1.0107
\end{equation}
at 378~K, where $k_BT=32.57$~meV. The linear work alone multiplies it by 4.17. With clamped nuclei the polarizability term grows as $F^2$ and would reach $k_BT$ at
\begin{equation}
F=10\sqrt{\frac{32.57}{0.347}}~{\rm MV/cm}=97~{\rm MV/cm}.
\end{equation}
This is an extrapolation, not a working field. It corresponds to $E=33$~MV/cm, well above the roughly 10~MV/cm at which good thin oxide films break down. In the periodic potential above, the minimum and the saddle have also moved much closer together, and the lowering at this field is only about 26~meV for the smooth rise of $\alpha$ and 19~meV for the linear rise. At $E=10$~MV/cm the clamped estimate is 3.0~meV, which changes the rate by about 10\%.

In the clamped estimate the ratio of the polarizability term to the linear work grows as $F$, so the two would be equal at $134\times10=1340$~MV/cm. That field lies outside the model. The steepest slope of $V$ is $\pi B/d=0.58$~eV/\AA, and a larger force removes the barrier altogether. At 1340~MV/cm the force would be $134\times0.0341=4.6$~eV/\AA.

Tunnelling changes the rate by a similar small amount. Write $u=\hbar\omega/k_BT$, with $\omega=\sqrt{K/M}$ and $M$ the fluoride mass. A parabolic barrier transmits a particle with energy $\epsilon$ above its top with probability $1/(1+e^{-2\pi\epsilon/\hbar\omega})$. Averaging over the thermal flux, with $z=2\pi\epsilon/\hbar\omega$ and the lower limit extended to $-\infty$ for a high barrier, gives
\begin{equation}
\frac{u}{2\pi}\int_{-\infty}^{\infty}\frac{e^{-uz/2\pi}}{1+e^{-z}}\,dz
=\frac{u/2}{\sin(u/2)}\simeq1+\frac{u^2}{24}
\end{equation}
relative to classical crossing. For $\hbar\omega=17.1$~meV the leading correction $u^2/24$ is 1.14\%. It is present without the field as well, and at fixed curvature it cancels from the ratio of rates with and without field.

\subsection*{Table of cases}

Each row gives the lowering due to polarizability alone. Except in the second and last rows, $\Delta a=1$~\AA$^3$ and $F=10$~MV/cm at the minimum.

\begin{center}
\begin{tabular}{lc}
\hline
Case & Lowering (meV)\\
\hline
Clamped nuclei, equal fields & 0.347\\
H$_2$ stretch, $\Delta a=1.006$~\AA$^3$ & 0.349\\
Neighbouring dipoles respond & 0.365\\
Linear rise of $\alpha$, moving points & 0.334\\
Saddle field 10\% larger & 0.511\\
Clamped nuclei, $\Delta a=1$~\AA$^3$, $F=97$~MV/cm & about 33\\
\hline
\end{tabular}
\end{center}

\subsection*{Relation to real dielectrics}

CaF$_2$ serves here as a cubic insulator with a well-defined hop; its permittivity is far above that of a low-$k$ film. For a dense organosilicate film with $k$ roughly 3, equation~\eqref{eq:lorentz} would place a local field of 10~MV/cm at $E=6$~MV/cm. Such a field belongs to breakdown testing, not to service: 1~V across 20~nm is 0.5~MV/cm. Amorphous and porous films break the assumption of one uniform local field. At a site where $F$ is doubled, the polarizability term is four times larger, about 1.4~meV, which is still small beside $k_BT$. For an increase of 1~\AA$^3$, local fields up to 20~MV/cm and temperatures near 378~K, the clamped estimate with equal fields changes the rate by less than 5\%. A breakdown model can omit the term when changes of this size are unimportant. The linear work must be kept, and if quadratic terms are wanted, the relaxation of the nuclei has to be included with the polarizability. The check's output lists the main computed values.

\section*{Numbers as computed}
\begin{verbatim}
Polarizability-volume increase: 1.0 A^3
Local field: 10.0 MV/cm
Increase in SI polarizability: 1.1127e-40 C m^2/V
Barrier lowering in joule: 5.563e-23 J
Barrier lowering by polarizability: 0.3472 meV
-- H2, full CI in aug-cc-pVDZ, field along the bond
Polarizability volume at 0.74 A: 0.967 A^3
Energy shift at 0.74 A: -0.3359 meV
Polarizability volume at 1.20 A: 1.973 A^3
Energy shift at 1.20 A: -0.6851 meV
Rise of polarizability volume: 1.006 A^3
Change of stretching energy, direct: -0.3492 meV
Change of stretching energy, formula: -0.3492 meV
-- CaF2 vacancy hop, rough inputs
Hop length: 2.73 A
Zero-field barrier: 0.50 eV
Static relative permittivity: 6.8
Squared refractive index: 2.04
Ionic charge: 1.0 e
Temperature: 378 K
Slab dipole sum, computed: -8.3776 p/a^3
Slab dipole sum, Lorentz value: -8.3776 p/a^3
Local over macroscopic field: 2.933
Macroscopic field: 3.41 MV/cm
Polarizability volume per fluoride: 1.25 A^3
Curvature at minimum: 1.324 eV/A^2
Shift of stationary points: 0.0257 A
Linear work to saddle: 46.5 meV
Linear work if E equals F: 136.5 meV
Linear work over polarizability term: 134
Barrier rise by relaxation, formula: 0.878 meV
Barrier rise by relaxation, numerical: 0.878 meV
Net quadratic barrier change: 0.530 meV
Total barrier change, numerical: -46.00 meV
Polarizability lowering, smooth rise: 0.3466 meV
Polarizability lowering, linear rise: 0.3341 meV
Factor from neighbouring dipoles: 1.051
Extra lowering, saddle field 10% larger: 0.164 meV
Thermal energy: 32.57 meV
Rate factor from polarizability: 1.0107
Rate factor from linear work: 4.17
Local field where term equals kT: 97 MV/cm
Local field where term equals linear work: 1340 MV/cm
Vibrational quantum at barrier: 17.1 meV
Leading tunnelling rate correction: 1.14 %
\end{verbatim}
